# The Ioffe-Pritchard Trap: Maxwell's Equations and Trap Frequencies: verification in Python

```python
"""Ioffe-Pritchard trap: field expansion and small-oscillation frequencies.

Result under test, for a current-free field with bias B0, transverse gradient
B1 and axial curvature B2 (second derivative of B_z along z):
  B = B0 (0,0,1) + B1 (x,-y,0) + B2/2 (-xz, -yz, z^2-(x^2+y^2)/2)
  omega_z^2 = mu B2/m,  omega_r^2 = (mu/m) (B1^2/B0 - B2/2)
mu = g_F m_F mu_B is the moment of a weak-field-seeking state, m the mass.
All calculations use SI units unless a name says otherwise.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

x, y, z = sp.symbols("x y z", real=True)
b0, b1, b2 = sp.symbols("b0 b1 b2", positive=True)
coords = (x, y, z)
origin = {x: 0, y: 0, z: 0}


def divergence(field):
    return sp.expand(sum(sp.diff(f, q) for f, q in zip(field, coords)))


def curl(field):
    fx, fy, fz = field
    return [sp.expand(sp.diff(fz, y) - sp.diff(fy, z)),
            sp.expand(sp.diff(fx, z) - sp.diff(fz, x)),
            sp.expand(sp.diff(fy, x) - sp.diff(fx, y))]


def modulus_of(field):
    return sp.sqrt(sum(f**2 for f in field))


# Symmetry: find every harmonic potential through cubic order that is odd
# under the quarter turn combined with reflection of z.
powers = [p for p in itertools.product(range(4), repeat=3) if 1 <= sum(p) <= 3]
coefs = sp.symbols("c0:%d" % len(powers))
potential = sum(c * x**p[0] * y**p[1] * z**p[2]
                for c, p in zip(coefs, powers))
laplacian = sum(sp.diff(potential, q, 2) for q in coords)
turned = potential.subs({x: -y, y: x, z: -z}, simultaneous=True)
conditions = (sp.Poly(sp.expand(laplacian), *coords).coeffs()
              + sp.Poly(sp.expand(turned + potential), *coords).coeffs())
solution = sp.solve(conditions, coefs, dict=True)[0]
allowed = sp.expand(potential.subs(solution))
allowed_poly = sp.Poly(allowed, *coords)
family = (allowed_poly.coeff_monomial(z) * z
          + allowed_poly.coeff_monomial(x**2) * (x**2 - y**2)
          + allowed_poly.coeff_monomial(x * y) * x * y
          + allowed_poly.coeff_monomial(z**3)
          * (z**3 - sp.Rational(3, 2) * z * (x**2 + y**2)))
free_terms = len(allowed.free_symbols - set(coords))
assert free_terms == 4
assert sp.expand(allowed - family) == 0

# Maxwell's equations for the complete and the two incomplete fields.
full_field = [b1*x - b2*x*z/2, -b1*y - b2*y*z/2,
              b0 + b2*(z**2 - (x**2 + y**2)/2)/2]
naive_field = [b1*x, -b1*y, b0 + b2*z**2/2]
half_field = [full_field[0], full_field[1], naive_field[2]]
assert divergence(full_field) == 0 and curl(full_field) == [0, 0, 0]
assert sp.expand(divergence(naive_field) - b2*z) == 0
assert divergence(half_field) == 0
assert all(sp.expand(a - b) == 0
           for a, b in zip(curl(half_field), [b2*y/2, -b2*x/2, 0]))

# Differentiate the actual modulus and compare with the expansion.
modulus = modulus_of(full_field)
gradient = [sp.diff(modulus, q) for q in coords]
hessian = sp.hessian(modulus, coords).subs(origin)
radial_formula = b1**2/b0 - b2/2
expected = sp.diag(radial_formula, radial_formula, b2)
assert all(sp.simplify(e) == 0 for e in hessian - expected)
assert all(sp.simplify(g.subs(origin)) == 0 for g in gradient)
assert sp.simplify(hessian.trace() - 2*b1**2/b0) == 0
for incomplete in (naive_field, half_field):
    stiffness = sp.diff(modulus_of(incomplete), x, 2).subs(origin)
    assert sp.simplify(stiffness - b1**2/b0) == 0

args = (x, y, z, b0, b1, b2)
field_at = sp.lambdify(args, full_field, "math")
modulus_at = sp.lambdify(args, modulus, "math")
gradient_at = sp.lambdify(args, gradient, "math", cse=True)
x_stiffness_at = sp.lambdify(args, sp.diff(modulus, x, 2), "math")
y_stiffness_at = sp.lambdify(args, sp.diff(modulus, y, 2), "math")

# Model atom and trap.
mass_u, spin_F, m_F, g_F = 100.0, 2, 2, 0.5
mass = mass_u * const.atomic_mass
mu_B = const.physical_constants["Bohr magneton"][0]
moment = g_F * m_F * mu_B
grad_B, curv_B = 2.0, 200.0
biases = (0.2e-3, 10e-3)

# Zeeman eigenvalues for a tilted field from explicit spin matrices.
m_values = np.arange(spin_F, -spin_F - 1, -1.0)
raising = np.diag(np.sqrt(spin_F*(spin_F + 1)
                          - m_values[1:]*(m_values[1:] + 1)), 1)
spin_x = (raising + raising.T)/2
spin_y = (raising - raising.T)/(2j)
spin_z = np.diag(m_values)
point = (70e-6, -40e-6, 300e-6, biases[0], grad_B, curv_B)
bx, by, bz = field_at(*point)
levels = np.linalg.eigvalsh((bx*spin_x + by*spin_y + bz*spin_z)/biases[0])
assert np.allclose(levels, np.sort(m_values)*modulus_at(*point)/biases[0],
                   atol=1e-11)


def formula_frequencies(bias):
    radial = np.sqrt(moment/mass*(grad_B**2/bias - curv_B/2))/(2*np.pi)
    axial = np.sqrt(moment*curv_B/mass)/(2*np.pi)
    return radial, axial


def trajectory_frequency(axis, bias, amplitude_um=0.5, duration=0.4):
    """Frequency from upward zero crossings in the full potential."""
    def motion(t, state):
        position = state[:3]*1e-6
        slope = gradient_at(*position, bias, grad_B, curv_B)
        return np.concatenate((state[3:], -moment/mass*np.array(slope)*1e6))

    def crossing(t, state):
        return state[axis]
    crossing.direction = 1
    start = np.zeros(6)
    start[axis] = amplitude_um
    run = solve_ivp(motion, (0, duration), start, method="DOP853",
                    events=crossing, rtol=1e-10, atol=1e-10)
    assert run.success
    times = run.t_events[0]
    assert len(times) >= 3
    return (len(times) - 1)/(times[-1] - times[0])


results = []
for bias in biases:
    radial, axial = formula_frequencies(bias)
    radial_run = trajectory_frequency(0, bias)
    axial_run = trajectory_frequency(2, bias)
    # Finite amplitude lowers the radial value by about 5 parts in 10^6 at the
    # smaller bias and by far less at the larger one.
    assert abs(radial_run/radial - 1) < 1e-4
    assert abs(axial_run/axial - 1) < 1e-6
    results.append((radial, axial, radial_run, axial_run))

# Special biases: find them from derivatives of the actual modulus.
iso_bias = 2*grad_B**2/(3*curv_B)
critical_bias = 2*grad_B**2/curv_B
iso_root = brentq(lambda b: x_stiffness_at(0, 0, 0, b, grad_B, curv_B)
                  - curv_B, 1e-3, 0.1)
critical_root = brentq(lambda b: x_stiffness_at(0, 0, 0, b, grad_B, curv_B),
                       1e-3, 0.1)
assert abs(iso_root/iso_bias - 1) < 1e-9
assert abs(critical_root/critical_bias - 1) < 1e-9
assert x_stiffness_at(0, 0, 0, 1.1*critical_bias, grad_B, curv_B) < 0

# Height on the axis at which one transverse stiffness vanishes.
loss_heights = []
for bias in biases:
    predicted = grad_B/curv_B - bias/(2*grad_B)
    root_x = brentq(lambda h: x_stiffness_at(0, 0, h, bias, grad_B, curv_B),
                    0, grad_B/curv_B)
    root_y = brentq(lambda h: y_stiffness_at(0, 0, h, bias, grad_B, curv_B),
                    -grad_B/curv_B, 0)
    assert abs(root_x - predicted) < 1e-9
    assert abs(root_y + predicted) < 1e-9
    loss_heights.append(root_x)

# A closed baseball-shaped coil on a sphere; its field comes from Biot-Savart.
coil_radius, coil_current = 0.03, 1000.0
part_a, part_b = 0.7, 0.3
part_c = 2*np.sqrt(part_a*part_b)
angle = 2*np.pi*np.arange(600)/600
wire = coil_radius*np.column_stack((
    part_a*np.cos(angle) + part_b*np.cos(3*angle),
    part_a*np.sin(angle) - part_b*np.sin(3*angle),
    part_c*np.sin(2*angle)))
tangent = coil_radius*np.column_stack((
    -part_a*np.sin(angle) - 3*part_b*np.sin(3*angle),
    part_a*np.cos(angle) - 3*part_b*np.cos(3*angle),
    2*part_c*np.cos(2*angle)))


def coil_field(position):
    separation = np.asarray(position) - wire
    distance = np.linalg.norm(separation, axis=1)
    integrand = np.cross(tangent, separation)/distance[:, None]**3
    return (const.mu_0*coil_current/(4*np.pi)
            * integrand.sum(axis=0)*2*np.pi/len(angle))


step = 1e-3*coil_radius
ex, ey, ez = np.eye(3)*step
center = coil_field(np.zeros(3))
coil_bias = center[2]
assert coil_bias > 0
test_point = coil_radius*np.array([0.11, 0.07, 0.13])
px, py, pz = test_point
original = coil_field(test_point)
rotated = coil_field([-py, px, -pz])
assert np.allclose(rotated, [original[1], -original[0], original[2]],
                   rtol=1e-9, atol=1e-12)
dfield_dx = (coil_field(ex) - coil_field(-ex))/(2*step)
coil_gradient = np.hypot(dfield_dx[0], dfield_dx[1])
coil_curvature = (coil_field(ez)[2] - 2*coil_bias
                  + coil_field(-ez)[2])/step**2


def coil_modulus(position):
    return np.linalg.norm(coil_field(position))


coil_hessian = np.empty((3, 3))
shifts = (ex, ey, ez)
for i, first in enumerate(shifts):
    for j, second in enumerate(shifts):
        if i == j:
            coil_hessian[i, j] = (coil_modulus(first) - 2*coil_modulus(0*first)
                                  + coil_modulus(-first))/step**2
        else:
            coil_hessian[i, j] = (coil_modulus(first + second)
                                  - coil_modulus(first - second)
                                  - coil_modulus(second - first)
                                  + coil_modulus(-first - second))/(4*step**2)
coil_radial = coil_gradient**2/coil_bias - coil_curvature/2
coil_expected = np.diag([coil_radial, coil_radial, coil_curvature])
coil_scale = coil_gradient**2/coil_bias + abs(coil_curvature)
# The tolerance covers the second-order finite-difference error.
assert np.max(np.abs(coil_hessian - coil_expected)) < 1e-4*coil_scale

print(f"Symmetry-allowed potential terms through cubic order: {free_terms}")
print(f"Model mass: {mass_u:.0f} u")
print(f"F = {spin_F}, m_F = {m_F}, g_F = {g_F:.1f}")
print(f"Magnetic moment: {moment:.5e} J/T")
print(f"Moment/mass: {moment/mass:.4f} m^2 s^-2 T^-1")
print(f"Gradient B': {grad_B:.1f} T/m")
print(f"Curvature B'': {curv_B:.1f} T/m^2")
for label, bias, result, height in zip("AB", biases, results, loss_heights):
    radial, axial, radial_run, axial_run = result
    print(f"{label}: bias B0: {bias*1e3:.1f} mT")
    print(f"{label}: B'^2/B0: {grad_B**2/bias:.1f} T/m^2")
    print(f"{label}: radial stiffness of |B|: "
          f"{grad_B**2/bias-curv_B/2:.1f} T/m^2")
    print(f"{label}: omega_r: {2*np.pi*radial:.2f} rad/s")
    print(f"{label}: omega_z: {2*np.pi*axial:.2f} rad/s")
    print(f"{label}: radial frequency, formula: {radial:.3f} Hz")
    print(f"{label}: radial frequency, trajectory: {radial_run:.3f} Hz")
    print(f"{label}: axial frequency, formula: {axial:.3f} Hz")
    print(f"{label}: axial frequency, trajectory: {axial_run:.3f} Hz")
    uncorrected = np.sqrt(moment/mass*grad_B**2/bias)/(2*np.pi)
    print(f"{label}: radial frequency without -B''/2: {uncorrected:.3f} Hz")
    larmor = g_F*mu_B*bias/const.h
    print(f"{label}: Larmor frequency at centre: {larmor/1e6:.4f} MHz")
    print(f"{label}: Larmor/radial frequency: {larmor/radial:.3e}")
    sag = const.g/(2*np.pi*radial)**2
    print(f"{label}: harmonic radial gravity sag: {sag*1e6:.2f} um")
    print(f"{label}: radial length B0/B': {bias/grad_B*1e3:.2f} mm")
    print(f"{label}: height of zero x stiffness: {height*1e3:.3f} mm")
print(f"Isotropic bias: {iso_root*1e3:.3f} mT")
print(f"Critical bias: {critical_root*1e3:.3f} mT")
for distance in (10e-6, 100e-6):
    rise = modulus_at(distance, 0, 0, biases[0], grad_B, curv_B) - biases[0]
    harmonic = (grad_B**2/biases[0] - curv_B/2)*distance**2/2
    print(f"A: |B| rise at x={distance*1e6:.0f} um, full/harmonic: "
          f"{rise*1e6:.4f} / {harmonic*1e6:.4f} uT")
print(f"Coil: sphere radius: {coil_radius*1e3:.0f} mm")
print(f"Coil: current: {coil_current:.0f} A-turns")
print(f"Coil: bias B0: {coil_bias*1e3:.4f} mT")
print(f"Coil: gradient B': {coil_gradient:.5f} T/m")
print(f"Coil: curvature B'': {coil_curvature:.4f} T/m^2")
print(f"Coil: radial stiffness, formula: {coil_radial:.4f} T/m^2")
print(f"Coil: xx stiffness, Biot-Savart: {coil_hessian[0, 0]:.4f} T/m^2")
print(f"Coil: yy stiffness, Biot-Savart: {coil_hessian[1, 1]:.4f} T/m^2")
print(f"Coil: zz stiffness, Biot-Savart: {coil_hessian[2, 2]:.4f} T/m^2")
print("all good")
```

It prints:

```
Symmetry-allowed potential terms through cubic order: 4
Model mass: 100 u
F = 2, m_F = 2, g_F = 0.5
Magnetic moment: 9.27401e-24 J/T
Moment/mass: 55.8494 m^2 s^-2 T^-1
Gradient B': 2.0 T/m
Curvature B'': 200.0 T/m^2
A: bias B0: 0.2 mT
A: B'^2/B0: 20000.0 T/m^2
A: radial stiffness of |B|: 19900.0 T/m^2
A: omega_r: 1054.23 rad/s
A: omega_z: 105.69 rad/s
A: radial frequency, formula: 167.786 Hz
A: radial frequency, trajectory: 167.785 Hz
A: axial frequency, formula: 16.821 Hz
A: axial frequency, trajectory: 16.821 Hz
A: radial frequency without -B''/2: 168.207 Hz
A: Larmor frequency at centre: 1.3996 MHz
A: Larmor/radial frequency: 8.342e+03
A: harmonic radial gravity sag: 8.82 um
A: radial length B0/B': 0.10 mm
A: height of zero x stiffness: 9.950 mm
B: bias B0: 10.0 mT
B: B'^2/B0: 400.0 T/m^2
B: radial stiffness of |B|: 300.0 T/m^2
B: omega_r: 129.44 rad/s
B: omega_z: 105.69 rad/s
B: radial frequency, formula: 20.601 Hz
B: radial frequency, trajectory: 20.601 Hz
B: axial frequency, formula: 16.821 Hz
B: axial frequency, trajectory: 16.821 Hz
B: radial frequency without -B''/2: 23.788 Hz
B: Larmor frequency at centre: 69.9812 MHz
B: Larmor/radial frequency: 3.397e+06
B: harmonic radial gravity sag: 585.30 um
B: radial length B0/B': 5.00 mm
B: height of zero x stiffness: 7.500 mm
Isotropic bias: 13.333 mT
Critical bias: 40.000 mT
A: |B| rise at x=10 um, full/harmonic: 0.9925 / 0.9950 uT
A: |B| rise at x=100 um, full/harmonic: 82.4894 / 99.5000 uT
Coil: sphere radius: 30 mm
Coil: current: 1000 A-turns
Coil: bias B0: 4.6077 mT
Coil: gradient B': 1.31009 T/m
Coil: curvature B'': 47.6824 T/m^2
Coil: radial stiffness, formula: 348.6537 T/m^2
Coil: xx stiffness, Biot-Savart: 348.6478 T/m^2
Coil: yy stiffness, Biot-Savart: 348.6478 T/m^2
Coil: zz stiffness, Biot-Savart: 47.6824 T/m^2
all good
```
